# First Thickness Correction to Stoney Curvature in One-Sided Oxidation

A 3 µm alumina scale on one face of a 300 µm alloy sheet has only one percent of the metal's thickness. With the rough material values used below, Stoney's formula nevertheless gives a curvature of 2.208 m⁻¹ after cooling, while the complete elastic bilayer gives 2.084 m⁻¹, which is 5.6% lower. The one percent enters multiplied by a coefficient of about −6, and this appendix derives that coefficient.

## Quantities and assumptions

Let $h$ be the thickness of metal that remains under the scale, and $t$ the scale thickness. Each layer is isotropic and linearly elastic, with biaxial modulus $M=E/(1-\nu)$. Define

$$
r=\frac{t}{h},\qquad m=\frac{M_{\rm ox}}{M_{\rm met}} .
$$

The mismatch strain $\varepsilon$ is the in-plane strain by which a detached scale would be longer than the detached metal. It is equal in all in-plane directions and uniform through the scale. On cooling, a metal that contracts more than its oxide gives $\varepsilon>0$. Curvature $\kappa$ is positive when the scale lies on the convex side.

The sheet was flat before the mismatch arose, its edges are free, the layers are perfectly bonded, and deflections are small. The result applies away from the rim. Stoney's curvature, written with the mismatch strain, is

$$
\kappa_S=\frac{6\varepsilon m r}{h}=\frac{6\varepsilon M_{\rm ox}t}{M_{\rm met}h^2}.
$$

The result to be derived, at fixed $\varepsilon$ and $m$, is

$$
\frac{\kappa}{\kappa_S}=1+r-4mr+O(r^2).
$$

Two conventions matter here: $h$ is the remaining metal thickness, and $\kappa_S$ contains the mismatch strain rather than the stress left in the scale after bending. Changing either convention changes the coefficient, as shown below.

## Force and moment balance

Measure $z$ from the metal midplane towards the scale. The metal occupies $-h/2<z<h/2$ and the scale $h/2<z<h/2+t$. In a thin bonded plate the in-plane strain varies linearly with $z$. Take it to be the same in both directions:

$$
\varepsilon_x=\varepsilon_y=e_0+\kappa z .
$$

The broad faces are free, so the normal stress $\sigma_z$ is negligible. With $\sigma_x=\sigma_y=\sigma$, Hooke's law gives an elastic strain $(\sigma-\nu\sigma)/E=\sigma/M$. Hence

$$
\sigma_{\rm met}=M_{\rm met}(e_0+\kappa z),\qquad
\sigma_{\rm ox}=M_{\rm ox}(e_0+\kappa z-\varepsilon).
$$

Free edges require zero net force and zero net moment per unit width. If the equations below hold in one direction, they hold in the other, even when the Poisson ratios differ. The elastic energy is a positive quadratic function of the stretches and curvatures, so it has one minimum, and the equibiaxial solution is that minimum.

The metal's net force is $M_{\rm met}he_0$, because the integral of $z$ over the metal vanishes. For the scale,

$$
\int_{h/2}^{h/2+t}z\,dz=\frac{t(h+t)}2=\frac{h^2r(1+r)}2 .
$$

Adding the two forces and dividing by $M_{\rm met}h$ gives

$$
e_0+m\left[(e_0-\varepsilon)r+\frac{\kappa h\,r(1+r)}2\right]=0,
$$

or

$$
e_0(1+mr)=mr\varepsilon-\frac{\kappa h\,mr(1+r)}2. \tag{1}
$$

For the moment about $z=0$, the metal contributes $M_{\rm met}\kappa h^3/12$. The scale requires the second integral

$$
\int_{h/2}^{h/2+t}z^2dz
=\frac{(h/2+t)^3-(h/2)^3}{3}
=h^3\left(\frac r4+\frac{r^2}2+\frac{r^3}3\right).
$$

Division of the total moment by $M_{\rm met}h^2$ gives

$$
\frac{\kappa h}{12}+m\left[
(e_0-\varepsilon)\frac{r(1+r)}2+
\kappa h\left(\frac r4+\frac{r^2}2+\frac{r^3}3\right)\right]=0. \tag{2}
$$

## Eliminating the midplane stretch

Subtract $\varepsilon(1+mr)$ from both sides of (1). The terms $mr\varepsilon$ cancel, leaving

$$
e_0-\varepsilon=-\frac{\varepsilon+\kappa h\,mr(1+r)/2}{1+mr}.
$$

Insert this in (2), multiply by $12(1+mr)$, and move the term containing $\varepsilon$ to the right:

$$
\kappa h\left[(1+mr)(1+3mr+6mr^2+4mr^3)
-3m^2r^2(1+r)^2\right]
=6\varepsilon mr(1+r).
$$

The product in the bracket is

$$
1+4mr+6mr^2+4mr^3+3m^2r^2+6m^2r^3+4m^2r^4 .
$$

The subtracted term is $3m^2r^2+6m^2r^3+3m^2r^4$. It removes the $m^2r^2$ and $m^2r^3$ terms and leaves one $m^2r^4$. Division by $\kappa_Sh=6\varepsilon mr$ then gives

$$
\boxed{\frac{\kappa}{\kappa_S}=F(r,m)=
\frac{1+r}{1+4mr+6mr^2+4mr^3+m^2r^4}}. \tag{3}
$$

Within the stated elastic model, (3) holds for any thickness ratio. For small $r$ at fixed $m$, the reciprocal of the denominator is

$$
1-4mr+(16m^2-6m)r^2+O(r^3).
$$

Multiplication by $1+r$ yields

$$
F=1+(1-4m)r+(16m^2-10m)r^2+O(r^3). \tag{4}
$$

The first correction is therefore $r-4mr$.

## Limits and sign of the correction

For equal moduli, $m=1$, the denominator of (3) is $(1+r)^4$, so $F=(1+r)^{-3}$. Its expansion begins $1-3r$, as (4) requires.

At $m=1/4$ the linear correction vanishes, but the quadratic one does not: its coefficient is $16/16-10/4=-3/2$. For $m\ge1/4$, the denominator minus the numerator is

$$
(4m-1)r+6mr^2+4mr^3+m^2r^4>0 ,
$$

so Stoney's formula overestimates the curvature at every nonzero thickness. For $m<1/4$ it underestimates the curvature when $r$ is small enough.

A small thickness ratio alone does not justify (4) if the scale is very stiff. Hold $q=mr$ fixed while $r$ tends to zero. The other denominator terms, $6qr$, $4qr^2$ and $q^2r^2$, vanish, and

$$
F\longrightarrow\frac1{1+4q}.
$$

The linear formula would give $1-4q$, which becomes negative for $q>1/4$ although the actual factor remains positive. Both $r$ and $mr$ must therefore be small. Equation (3) costs little to evaluate and avoids this difficulty.

## Lever arm and stress relaxation

The two terms have separate mechanical origins. Write the mean scale stress as $\bar\sigma=-M_{\rm ox}\varepsilon s$, so that $s=1$ would mean no relaxation. The scale force acts at its centroid, a distance $(h+t)/2$ from the metal midplane. The stress gradient within the scale adds a moment $M_{\rm ox}\kappa t^3/12$. Moment balance becomes

$$
\frac{M_{\rm met}\kappa h^3}{12}+\frac{M_{\rm ox}\kappa t^3}{12}
-M_{\rm ox}\varepsilon s\,t\frac{h+t}2=0,
$$

and hence

$$
\frac{\kappa}{\kappa_S}=s\,\frac{1+r}{1+mr^3}. \tag{5}
$$

The factor $1+r$ comes from the longer lever arm. To find $s$, evaluate the elastic strain at the scale centroid:

$$
s=1-\frac{e_0}{\varepsilon}-\frac{\kappa h(1+r)}{2\varepsilon}.
$$

Equation (1) gives $e_0=mr\varepsilon$ to first order, and Stoney's formula gives $\kappa h/2=3mr\varepsilon$. Thus

$$
s=1-4mr+O(r^2).
$$

One part of the relaxation comes from stretching the metal and three parts from bending it. Both let the compressed scale lengthen, which lowers its force.

This determines what a curvature measurement reports. Solving (5) for the mean stress gives

$$
\bar\sigma=-\frac{\kappa M_{\rm met}h^2}{6t}\,\frac{1+mr^3}{1+r}. \tag{6}
$$

If the desired quantity is the stress actually present, the first correction to Stoney's stress is division by $1+r$, and the scale modulus enters only through $mr^3$. If the desired quantity is the unrelaxed mismatch stress $-M_{\rm ox}\varepsilon$, Stoney's stress must be divided by $F$. Applying $1+r-4mr$ to a stress that is already relaxed would count the relaxation twice.

## If the initial metal thickness is used

Oxidation consumes metal. Let $b$ be the scale thickness formed per thickness of metal lost, let $h_0$ be the initial metal thickness, and put $r_0=t/h_0$. Then

$$
h=h_0-\frac tb=h_0\left(1-\frac{r_0}{b}\right).
$$

Let $\kappa_{S0}=6\varepsilon mr_0/h_0$ be Stoney's curvature with the initial thickness. At fixed $t$, Stoney's curvature varies as the inverse square of metal thickness:

$$
\frac{\kappa_S}{\kappa_{S0}}=\left(1-\frac{r_0}{b}\right)^{-2}
=1+\frac{2r_0}{b}+O(r_0^2).
$$

Since $r=r_0+O(r_0^2)$, multiplication by (4) gives

$$
\frac{\kappa}{\kappa_{S0}}=1+\left(1-4m+\frac2b\right)r_0+O(r_0^2).
$$

The extra term is of the same order as the others, so the thickness convention must be recorded with the data.

## Worked example

The example is an alumina scale on a FeCrAl-type alloy disc of 5 mm radius, cooled from 1000 to 20 °C. For the metal take $E=210$ GPa and $\nu=0.30$; for the scale take $E=390$ GPa and $\nu=0.25$. The biaxial moduli are then 300 and 520 GPa, so $m=1.733$. With expansion coefficients of $15.0\times10^{-6}$ and $8.5\times10^{-6}$ K⁻¹,

$$
\varepsilon=(15.0-8.5)\times10^{-6}\times980=0.00637 .
$$

This is the linearised mismatch. If the coefficients are mean values referred to the 20 °C length, the ratio of free lengths gives 0.00632, which is 0.8% lower; the curvatures below scale with $\varepsilon$, but $F$ does not depend on it. For $h=300$ µm and $t=3$ µm, $r=0.01$ and

$$
\kappa_S=\frac{6(0.00637)(1.733)(0.01)}{3.00\times10^{-4}\ {\rm m}}
=2.208\ {\rm m^{-1}} .
$$

The lever arm contributes $+0.0100$ and relaxation contributes $-4mr=-0.0693$. The first-order factor is 0.9407, giving 2.077 m⁻¹. The complete factor (3) is 0.9436, giving 2.084 m⁻¹, or a radius of curvature of 0.480 m. The complete factor is larger by 0.0029. The quadratic term in (4), $+0.0031$, slightly exceeds this difference, because the remaining higher-order terms add up to a small negative amount.

If the bilayer curvature were measured and inverted with Stoney's formula, the inferred mismatch would be 5.6% below its true value. Inversion with the first-order factor would put it 0.3% above. The stresses show the distinction made in (6):

- The unrelaxed mismatch stress is −3.31 GPa.
- Stoney's formula applied to the bilayer curvature gives $-\kappa M_{\rm met}h^2/(6t)=-3.13$ GPa.
- The mean stress actually present is −3.09 GPa, which is the previous value divided by 1.01.

The same sheet with other scale thicknesses, holding the remaining metal thickness, mismatch and moduli fixed, gives:

| Scale (µm) | First-order factor | Complete factor |
|---:|---:|---:|
| 1 | 0.980 | 0.981 |
| 3 | 0.941 | 0.944 |
| 6 | 0.881 | 0.892 |
| 15 | 0.703 | 0.764 |

At 15 µm the first-order curvature is 8% below the complete bilayer value, although the scale is still only one twentieth as thick as the metal. The quadratic coefficient, $16m^2-10m\approx31$, shows why the linear formula loses accuracy so early for this modulus ratio. The 15 µm row compares elastic formulas only: the metal stress at the interface would be about 500 MPa, above the rough yield stress of 450 MPa assumed below, and on the 5 mm disc large deflection would lower the mean curvature by about 2% and the curvature at the centre by about 4%.

## When large deflection matters

A disc curved in two directions must also stretch in its own plane. The size of this effect can be estimated by keeping the curvature uniform. Let $\rho$ be the distance from the centre, $R$ the disc radius, and $u$ the radial displacement. The membrane strains are

$$
\varepsilon_\rho=u'+\frac{\kappa^2\rho^2}{2},\qquad
\varepsilon_\theta=\frac u\rho,
$$

so that $\varepsilon_\rho-(\rho\varepsilon_\theta)'=\kappa^2\rho^2/2$. Radial equilibrium requires $\sigma_\theta=(\rho\sigma_\rho)'$. Try

$$
\sigma_\rho=C(R^2-\rho^2),\qquad \sigma_\theta=C(R^2-3\rho^2),
$$

which satisfies equilibrium and has no radial stress at the rim. Hooke's law gives

$$
E\varepsilon_\rho=C[(1-\nu)R^2-(1-3\nu)\rho^2],
$$

$$
E(\rho\varepsilon_\theta)'=C[(1-\nu)R^2-3(3-\nu)\rho^2].
$$

Their difference is $8C\rho^2$, so $C=E\kappa^2/16$. Over the disc area, the averages of $\sigma_\rho^2$, $\sigma_\theta^2$ and $\sigma_\rho\sigma_\theta$ are $C^2R^4/3$, $C^2R^4$ and zero. The mean membrane energy per area is therefore

$$
\frac h{2E}\,\frac{4C^2R^4}{3}=\frac{Eh\kappa^4R^4}{384}.
$$

The bending energy per area is $M_{\rm met}h^3\kappa^2/12$. The mismatch supplies a term linear in $\kappa$, fixed by requiring the small-deflection curvature $\kappa_{\rm lin}$ when membrane energy is absent. Setting the derivative of the total energy to zero gives

$$
\frac{M_{\rm met}h^3\kappa}{6}+\frac{Eh\kappa^3R^4}{96}
=\frac{M_{\rm met}h^3\kappa_{\rm lin}}6 .
$$

Since $E/M_{\rm met}=1-\nu$ for the metal,

$$
\kappa_{\rm lin}=\kappa[1+(1-\nu)K^2],\qquad K=\frac{\kappa R^2}{4h}.
$$

Here $K=0.043$, and the estimated reduction in curvature is 0.13%. This represents an average over the disc. When the curvature is free to vary with radius, the reduction at the centre is about 0.30% with the stiffness of the metal alone, and 0.29% when the stiffness of the scale is included. The rise from centre to rim is 26 µm. Because $K$ grows as $R^2$, a wider disc of the same thickness can leave the small-deflection regime.

## Comparison with a real oxidized sheet

The material inputs are rough typical values, and a compressive stress of several GPa is a realistic size for alumina on such an alloy after cooling. The least secure input is the mismatch itself. If creep removed the mismatch from the first 200 K of cooling, $\varepsilon$ would fall by 20% for constant expansion coefficients, and by more, roughly a quarter or above, in a real FeCrAl alloy, whose expansion coefficient rises with temperature; any permanent curvature left by that creep is not included. An unrelaxed compressive growth stress of 0.5 GPa, converted to strain with the room-temperature scale modulus, would raise $\varepsilon$ by 15%; if the stress was set at the oxidation temperature, the lower modulus there would make the increase somewhat larger. Either change exceeds the thickness correction, but neither alters $F$, which depends only on $r$ and $m$. An unwanted 0.1 µm scale on the back face would lower the curvature by 3.5%. For an assumed $b=1.3$ (the value for pure aluminium; aluminium drawn from a ferritic alloy gives a somewhat larger $b$ and a smaller effect), using the initial metal thickness of 302.3 µm would lower Stoney's curvature by 1.5%.

The metal stress at the interface is 125 MPa, or 0.28 of an assumed rough room-temperature yield stress of 450 MPa, so yielding after cooling is not expected for these inputs. This comparison does not exclude flow at high temperature. Perfect bonding is a separate assumption. The scale stores about 55 J/m², calculated from its mean stress, and a weakly bonded scale may crack or spall. Equation (3) no longer describes the sheet once that happens.

For these data, the thickness correction is worth applying, but its few percent should not be read as the accuracy of the inferred mismatch. The remaining values are in the numerical output.

## Computed results

```
Metal thickness: 300 um; scale: 3.0 um
Disc radius: 5.0 mm
Metal E: 210 GPa; Poisson ratio: 0.30
Scale E: 390 GPa; Poisson ratio: 0.25
Metal biaxial modulus: 300.0 GPa
Scale biaxial modulus: 520.0 GPa
Metal expansion: 15.0 1e-6/K
Scale expansion: 8.5 1e-6/K
Cooling: 1000 to 20 deg C
Thickness ratio r: 0.01000; modulus ratio m: 1.73333
Mismatch strain: 0.6370 percent
Unrelaxed scale stress: -3.3124 GPa
Stoney curvature: 2.20827 1/m
Lever-arm term r: +0.01000
Relaxation term -4mr: -0.06933
First-order factor: 0.94067
First-order curvature: 2.07724 1/m
Second-order term: +0.00307
Complete bilayer factor: 0.94359
Complete bilayer curvature: 2.08370 1/m
Radius of curvature: 0.4799 m
Rise from centre to rim: 26.05 um
Quadrature refinement shift: 3.1e-15 1/m
Mean scale stress: -3.0946 GPa
Metal stress at interface: 124.7 MPa
Metal stress at back face: -62.8 MPa
Mismatch error using Stoney: -5.64 percent
Mismatch error using first order: +0.31 percent
Sweep: scale um, Stoney 1/m, first factor, full factor
   1.0  0.73609  0.98022  0.98056
   3.0  2.20827  0.94067  0.94359
   6.0  4.41653  0.88133  0.89248
  15.0  11.04133  0.70333  0.76444
Creep relaxes first 200 K: -20.4 percent
Growth stress 0.5 GPa: +15.1 percent
Back scale 0.1 um: -3.52 percent
Scale thickness per metal loss b: 1.30
Initial metal thickness: 302.31 um
Stoney with initial metal: 2.17468 1/m
Change from using it: -1.52 percent
Large-deflection parameter K: 0.04341
Large-deflection change: -0.132 percent
Rough metal yield stress: 450 MPa
Interface stress / yield stress: 0.277
Stored scale energy: 55.2 J/m2
```
